# Peak Field of a Spherical Depletion Layer at a Mask Corner: verification in Python

```python
"""Peak field of a spherical depletion layer.

Result under test: a junction of radius a in uniform doping N (permittivity
kappa), depleted out to radius R = rho*a under total potential drop V, has
    F_peak = (V/a) * [1 + 3(rho+1)/((rho-1)(2rho+1))],
which tends to V/a from above for rho >> 1. For the corner of a wide mask
window this spherical value is an upper bound, provided that no field flux
crosses the semiconductor surface. An oxide or charge on that surface can
raise the field near the rim of the junction well above it.
Scaled quantities: s = r/a, v = u/V, g = 4 pi N a^2/(kappa V) in atomic units,
so that the depleted region obeys Laplacian(v) = g.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

BOHR = const.physical_constants["Bohr radius"][0]
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
FIELD_AU = const.physical_constants["atomic unit of electric field"][0] / 1e8  # MV/cm

# Round inputs, regime of a high-voltage silicon carbide diode
kappa = 10.0
doping_cm3 = 1e15
radius_nm = 500.0
voltage = 100.0
temperature = 450.0
builtin_voltage = 3.0
acceptor_cm3 = 1e19
gap_ev = 3.2
band_mass = 0.4
ionisation_a = 3e6      # 1/cm
ionisation_b = 17.0     # MV/cm

a_au = radius_nm * 1e-9 / BOHR


def density_au(n_cm3):
    return n_cm3 * 1e6 * BOHR**3


def voltage_scale(n_cm3):
    """V0 = 4 pi N a^2 / (3 kappa), returned in volts."""
    return 4 * np.pi * density_au(n_cm3) * a_au**2 / (3 * kappa) * HARTREE_EV


def voltage_polynomial(rho):
    return rho**3 - 1.5 * rho**2 + 0.5


def find_rho(volts, n_cm3=doping_cm3):
    target = volts / voltage_scale(n_cm3)
    return brentq(lambda x: voltage_polynomial(x) - target, 1.0, 1e5)


def field_ratio(rho):
    """F_peak * a / V."""
    return 1 + 3 * (rho + 1) / ((rho - 1) * (2 * rho + 1))


def peak_field(volts, n_cm3=doping_cm3):
    """Peak field in MV/cm."""
    rho = find_rho(volts, n_cm3)
    return volts / HARTREE_EV / a_au * field_ratio(rho) * FIELD_AU


# ---- Test: integrate Poisson's equation inward from the depletion edge
def ratio_from_ode(rho):
    sol = solve_ivp(lambda s, y: [y[1], 1.0 - 2 * y[1] / s], (rho, 1.0),
                    [0.0, 0.0], method="DOP853", rtol=1e-10, atol=1e-16)
    assert sol.success
    return -sol.y[1, -1] / sol.y[0, -1]


for rho_test in (1.5, 3.0, 10.0, 100.0):
    assert abs(ratio_from_ode(rho_test) / field_ratio(rho_test) - 1) < 1e-6
excess_slope = (ratio_from_ode(1000.0) - 1) * 1000.0
assert abs(excess_slope - 1.5) < 0.01
planar_limit = ratio_from_ode(1.001) * 0.001
assert abs(planar_limit - 2) < 0.005

# ---- Test: voltage of the example by quadrature of Gauss's law in SI units
rho = find_rho(voltage)
a_si = radius_nm * 1e-9


def field_si(r):
    charge = const.e * doping_cm3 * 1e6 * 4 * np.pi / 3 * ((rho * a_si)**3 - r**3)
    return charge / (4 * np.pi * const.epsilon_0 * kappa * r**2)


drop_si = quad(lambda s: field_si(s * a_si) * a_si, 1, rho)[0]
field_peak = peak_field(voltage)
assert abs(drop_si / voltage - 1) < 1e-6
assert abs(field_si(a_si) / 1e8 / field_peak - 1) < 1e-6
first_radius_share = quad(lambda s: field_si(s * a_si) * a_si, 1, 2)[0] / drop_si
rho_estimate = (voltage / voltage_scale(doping_cm3))**(1 / 3) + 0.5
assert abs(rho_estimate / rho - 1) < 0.01


def planar_field(volts, n_cm3=doping_cm3):
    """Peak field of a flat one-sided junction in MV/cm."""
    return np.sqrt(8 * np.pi * density_au(n_cm3) * volts / HARTREE_EV / kappa) * FIELD_AU


field_planar = planar_field(voltage)
planar_width_nm = 2 * voltage / (field_planar * 1e8) * 1e9
field_low_doping = peak_field(voltage, doping_cm3 / 10)
assert abs(field_low_doping / field_peak - 1) < 0.2

# ---- Thermal carrier tail: Poisson-Boltzmann, integrated inward
g_example = 3 * voltage_scale(doping_cm3) / voltage
thermal = const.k * temperature / const.e / voltage
debye = np.sqrt(thermal / g_example)


def thermal_solution(start):
    u0 = 1e-3 * thermal
    sol = solve_ivp(
        lambda s, y: [y[1], -g_example * np.expm1(-y[0] / thermal) - 2 * y[1] / s],
        (start, 1.0), [u0, -u0 * (1 / debye + 1 / start)],
        method="DOP853", rtol=1e-9, atol=1e-13)
    assert sol.success
    return sol.y[0, -1], -sol.y[1, -1]


start_radius = brentq(lambda s: thermal_solution(s)[0] - 1, rho, rho + 20 * debye)
field_thermal = thermal_solution(start_radius)[1] * voltage / (radius_nm * 1e-7) / 1e6
assert abs(field_thermal / field_peak - 1) < 0.01

# ---- Other neglected effects
field_builtin = peak_field(voltage + builtin_voltage)
p_width_au = field_peak / FIELD_AU * kappa / (4 * np.pi * density_au(acceptor_cm3))
p_width_nm = p_width_au * BOHR * 1e9
p_drop = 0.5 * field_peak * 1e8 * p_width_nm * 1e-9

# Two-band WKB exponent for tunnelling across the gap in the peak field
gap_au = gap_ev / HARTREE_EV
tunnel_exponent = 2 * quad(
    lambda e: np.sqrt(max(0.0, 2 * band_mass / gap_au * (gap_au**2 / 4 - e**2))),
    -gap_au / 2, gap_au / 2)[0] / (field_peak / FIELD_AU)


def ionisation(field):
    return ionisation_a * np.exp(-ionisation_b / max(field, 1e-3))


def avalanche_sphere(volts):
    edge = find_rho(volts)
    top = peak_field(volts)
    return quad(lambda s: ionisation(top * (edge**3 - s**3) / ((edge**3 - 1) * s**2)),
                1, min(edge, 4.0), limit=200)[0] * radius_nm * 1e-7


def avalanche_plane(volts):
    top = planar_field(volts)
    width_cm = 2 * volts / (top * 1e6)
    return quad(lambda t: ionisation(top * (1 - t)), 0, 1, limit=200)[0] * width_cm


breakdown_sphere = brentq(lambda x: avalanche_sphere(x) - 1, 50, 1000)
breakdown_plane = brentq(lambda x: avalanche_plane(x) - 1, 1000, 50000)
assert breakdown_sphere < breakdown_plane

# ---- Three-dimensional depletion problem on a stretched grid
step = 0.125
growth = step * np.cumsum(1.2**np.arange(1, 21))
x_axis = np.concatenate((-1.25 - growth[::-1], np.arange(-10, 13) * step, 1.5 + growth))
z_axis = np.concatenate((np.arange(0, 13) * step, 1.5 + growth))
axes = (x_axis, x_axis, z_axis)
X, Y, Z = np.meshgrid(*axes, indexing="ij")


def cell_widths(axis):
    gaps = np.diff(axis)
    widths = np.zeros(len(axis))
    widths[:-1] += gaps / 2
    widths[1:] += gaps / 2
    return widths


def along(values, direction):
    shape = [1, 1, 1]
    shape[direction] = len(values)
    return values.reshape(shape)


def surface_field_3d(distance, g):
    """Free-boundary solution v >= 0; returns F*a/V on the diagonal at z = 0.

    The electrode is the set distance <= 0, held at v = 1. Links that cross
    its surface are shortened to the crossing point. No flux leaves the box.
    """
    inside = distance <= 1e-9
    widths = [along(cell_widths(ax), k) for k, ax in enumerate(axes)]
    volume = widths[0] * widths[1] * widths[2]
    diagonal = np.zeros(X.shape)
    links = []
    for k in range(3):
        low = tuple(slice(None, -1) if m == k else slice(None) for m in range(3))
        high = tuple(slice(1, None) if m == k else slice(None) for m in range(3))
        others = [widths[m] for m in range(3) if m != k]
        link = others[0] * others[1] / along(np.diff(axes[k]), k)
        d_low, d_high = distance[low], distance[high]
        fraction = np.maximum(d_low, d_high) / (abs(d_low) + abs(d_high) + 1e-12)
        fraction = np.where(inside[low] ^ inside[high], fraction, 1.0)
        link = link / np.clip(fraction, 1e-3, 1.0)
        diagonal[low] += link
        diagonal[high] += link
        links.append((low, high, link))
    parity = np.indices(X.shape).sum(axis=0) % 2
    colours = [(parity == p) & ~inside for p in (0, 1)]
    v = inside.astype(float)
    source = g * volume
    relax = 1.9
    change = 1.0
    for sweep in range(1500):
        check = sweep % 20 == 19
        if check:
            previous = v.copy()
        for colour in colours:
            total = -source
            for low, high, link in links:
                total[low] += link * v[high]
                total[high] += link * v[low]
            total /= diagonal
            total = v + relax * (total - v)
            np.maximum(total, 0.0, out=total)
            np.copyto(v, total, where=colour)
        if check:
            change = np.max(abs(v - previous))
            if change < 1e-6:
                break
    assert change < 1e-5
    # the depletion layer must end inside the box
    assert v[-1].max() == 0 and v[:, :, -1].max() == 0
    nodes = np.flatnonzero((x_axis > 0.72) & (x_axis < 1.51))
    w = 1 / (np.sqrt(2) * x_axis[nodes]) - 1
    basis = np.column_stack((w, w**2, w**3))
    return np.linalg.lstsq(basis, v[nodes, nodes, 0] - 1, rcond=None)[0][0]


sphere_distance = np.sqrt(X**2 + Y**2 + Z**2) - 1
corner_distance = np.sqrt(np.maximum(X, 0)**2 + np.maximum(Y, 0)**2 + Z**2) - 1
low_voltage = voltage / 10
sphere_3d = surface_field_3d(sphere_distance, g_example)
corner_3d = surface_field_3d(corner_distance, g_example)
corner_3d_low = surface_field_3d(corner_distance, 10 * g_example)
# 5 % allows for the grid step of one eighth of the junction radius;
# the same step makes the corner values two to three per cent too high
assert abs(sphere_3d / field_ratio(rho) - 1) < 0.05
assert corner_3d < sphere_3d
assert corner_3d_low < field_ratio(find_rho(low_voltage))
assert corner_3d < corner_3d_low

# ---- Where the limit holds to ten per cent
rho_ten = brentq(lambda x: field_ratio(x) - 1.1, 2, 1000)
voltage_ten = voltage_scale(doping_cm3) * voltage_polynomial(rho_ten)

print(f"Relative permittivity: {kappa:.1f}")
print(f"Donor density: {doping_cm3:.1e} cm^-3")
print(f"Junction radius a: {radius_nm:.0f} nm")
print(f"Total potential drop V: {voltage:.0f} V")
print(f"Temperature: {temperature:.0f} K")
print(f"Voltage scale V0: {voltage_scale(doping_cm3):.4f} V")
print(f"rho = R/a: {rho:.3f}")
print(f"rho from cube-root estimate: {rho_estimate:.3f}")
print(f"Depletion radius R: {rho * radius_nm:.0f} nm")
print(f"V/a: {voltage / (radius_nm * 1e-7) / 1e6:.3f} MV/cm")
print(f"Peak field, sphere: {field_peak:.3f} MV/cm")
print(f"Peak field, sphere: {field_peak / FIELD_AU:.4e} atomic units")
print(f"F a/V, sphere: {field_ratio(rho):.4f}")
print(f"Share of V dropped between a and 2a: {first_radius_share:.3f}")
print(f"Peak field, flat junction: {field_planar:.3f} MV/cm")
print(f"Depletion width, flat junction: {planar_width_nm:.0f} nm")
print(f"Sphere/flat field ratio: {field_peak / field_planar:.2f}")
print(f"Sphere field at N/10: {field_low_doping:.3f} MV/cm")
print(f"Flat field at N/10: {planar_field(voltage, doping_cm3 / 10):.3f} MV/cm")
for volts in (1.0, 10.0, 100.0, 200.0):
    r_now = find_rho(volts)
    print(f"V={volts:.0f} V: rho={r_now:.3f}, F={peak_field(volts):.4f} MV/cm,"
          f" F a/V={field_ratio(r_now):.4f}")
print(f"(F a/V - 1)*rho at rho=1000, integrated: {excess_slope:.4f}")
print(f"F (R-a)/V at rho=1.001, integrated: {planar_limit:.4f}")
print(f"rho for 10 % excess over V/a: {rho_ten:.2f}")
print(f"Voltage for 10 % excess: {voltage_ten:.0f} V")
print(f"Peak field at that voltage: {peak_field(voltage_ten):.2f} MV/cm")
print(f"Rough built-in voltage: {builtin_voltage:.1f} V")
print(f"Peak field with built-in voltage added: {field_builtin:.3f} MV/cm")
print(f"Debye length: {debye * radius_nm:.0f} nm")
print(f"Peak field with thermal tail: {field_thermal:.4f} MV/cm")
print(f"Thermal change of peak field: {100 * (field_thermal / field_peak - 1):.3f} %")
print(f"Rough acceptor density: {acceptor_cm3:.1e} cm^-3")
print(f"Depletion depth in p side: {p_width_nm:.1f} nm")
print(f"Potential drop in p side: {p_drop:.2f} V")
print(f"Rough gap: {gap_ev:.1f} eV; rough band mass: {band_mass:.1f} m_e")
print(f"Tunnelling exponent at peak field: {tunnel_exponent:.1f}")
print(f"Rough ionisation prefactor: {ionisation_a:.1e} cm^-1")
print(f"Rough ionisation field constant: {ionisation_b:.1f} MV/cm")
print(f"Avalanche integral, sphere at V: {avalanche_sphere(voltage):.4f}")
print(f"Avalanche voltage, sphere: {breakdown_sphere:.0f} V")
print(f"Peak field there, sphere: {peak_field(breakdown_sphere):.2f} MV/cm")
print(f"Avalanche voltage, flat junction: {breakdown_plane:.0f} V")
print(f"Peak field there, flat: {planar_field(breakdown_plane):.2f} MV/cm")
print(f"3D grid, isolated sphere, F a/V at {voltage:.0f} V: {sphere_3d:.3f}")
print(f"3D grid, wide-window corner, F a/V at {low_voltage:.0f} V: {corner_3d_low:.3f}")
print(f"3D grid, wide-window corner, F a/V at {voltage:.0f} V: {corner_3d:.3f}")
corner_field = corner_3d * voltage / (radius_nm * 1e-7) / 1e6
print(f"Wide-window corner field at {voltage:.0f} V: {corner_field:.2f} MV/cm")
print("OK")
```

Running it gives:

```
Relative permittivity: 10.0
Donor density: 1.0e+15 cm^-3
Junction radius a: 500 nm
Total potential drop V: 100 V
Temperature: 450 K
Voltage scale V0: 0.1508 V
rho = R/a: 9.248
rho from cube-root estimate: 9.220
Depletion radius R: 4624 nm
V/a: 2.000 MV/cm
Peak field, sphere: 2.382 MV/cm
Peak field, sphere: 4.6330e-04 atomic units
F a/V, sphere: 1.1912
Share of V dropped between a and 2a: 0.594
Peak field, flat junction: 0.190 MV/cm
Depletion width, flat junction: 10513 nm
Sphere/flat field ratio: 12.52
Sphere field at N/10: 2.168 MV/cm
Flat field at N/10: 0.060 MV/cm
V=1 V: rho=2.489, F=0.0435 MV/cm, F a/V=2.1756
V=10 V: rho=4.604, F=0.2914 MV/cm, F a/V=1.4569
V=100 V: rho=9.248, F=2.3824 MV/cm, F a/V=1.1912
V=200 V: rho=11.509, F=4.5947 MV/cm, F a/V=1.1487
(F a/V - 1)*rho at rho=1000, integrated: 1.5023
F (R-a)/V at rho=1.001, integrated: 2.0007
rho for 10 % excess over V/a: 16.44
Voltage for 10 % excess: 609 V
Peak field at that voltage: 13.40 MV/cm
Rough built-in voltage: 3.0 V
Peak field with built-in voltage added: 2.450 MV/cm
Debye length: 146 nm
Peak field with thermal tail: 2.3816 MV/cm
Thermal change of peak field: -0.035 %
Rough acceptor density: 1.0e+19 cm^-3
Depletion depth in p side: 13.2 nm
Potential drop in p side: 1.57 V
Rough gap: 3.2 eV; rough band mass: 0.4 m_e
Tunnelling exponent at peak field: 61.1
Rough ionisation prefactor: 3.0e+06 cm^-1
Rough ionisation field constant: 17.0 MV/cm
Avalanche integral, sphere at V: 0.0079
Avalanche voltage, sphere: 243 V
Peak field there, sphere: 5.54 MV/cm
Avalanche voltage, flat junction: 12021 V
Peak field there, flat: 2.09 MV/cm
3D grid, isolated sphere, F a/V at 100 V: 1.215
3D grid, wide-window corner, F a/V at 10 V: 1.313
3D grid, wide-window corner, F a/V at 100 V: 0.885
Wide-window corner field at 100 V: 1.77 MV/cm
OK
```
